# Partial-Hessian vibrations as an infinite-mass limit, with interlacing bounds: a program that tests the result

```python
"""Partial-Hessian vibrational analysis as the infinite-mass limit.

Result under test: for a positive semidefinite Hessian H with n active and
f frozen coordinates, and frozen masses multiplied by mu,
    nu_k <= lambda_(f+k)(mu) <= nu_k + beta/mu,
    0 <= lambda_j(mu) <= beta/mu   for j <= f.
lambda: ordered squared angular frequencies of the whole system
nu:     eigenvalues of the mass-weighted active block
beta:   largest eigenvalue of the mass-weighted frozen block (true masses)
At true masses Cauchy interlacing reads lambda_k <= nu_k <= lambda_(k+f).
Model: two-atom adsorbate on the end of a free collinear chain.
Eigenvalues are in (N/m)/u, wavenumbers in cm^-1.
"""
import numpy as np
from scipy.linalg import eigh
from scipy.constants import atomic_mass, c, pi

n_chain = 8
m_outer, m_inner, m_chain = 16.0, 12.0, 60.0
k_internal, k_contact, k_chain = 1500.0, 200.0, 50.0
masses = np.array([m_outer, m_inner] + [m_chain] * n_chain)
springs = np.array([k_internal, k_contact] + [k_chain] * (n_chain - 1))
N = len(masses)
n = 2
f = N - n
TOL = 1e-9   # rounding allowance for inequalities, (N/m)/u


def energy(x):
    return 0.5 * np.sum(springs * np.diff(x) ** 2)


def wavenumber(lam):
    lam = np.where(np.abs(lam) < 1e-9, 0.0, lam)
    return np.sqrt(lam / atomic_mass) / (2 * pi * c * 100)


def text(values):
    return " ".join(f"{v:.2f}" for v in np.atleast_1d(values))


def weighted(hess, mass):
    return hess / np.sqrt(np.outer(mass, mass))


def block_spectrum(hess, mass, index):
    index = np.asarray(index)
    return eigh(hess[np.ix_(index, index)], np.diag(mass[index]),
                eigvals_only=True)


def heavy_masses(mass, n_active, mu):
    out = mass.copy()
    out[n_active:] *= mu
    return out


# Hessian from energy differences; unit steps are exact for a quadratic energy
unit = np.eye(N)
H = np.array([[energy(unit[i] + unit[j]) - energy(unit[i]) - energy(unit[j])
               for j in range(N)] for i in range(N)])

# Translational sum rule, and its loss in the active block
assert np.allclose(H @ np.ones(N), 0, atol=1e-9)
active_row_sums = H[:n, :n] @ np.ones(n)
assert np.allclose(active_row_sums, -H[:n, n:] @ np.ones(f))
assert np.max(np.abs(active_row_sums)) > 1.0

lam = block_spectrum(H, masses, range(N))
D = weighted(H, masses)
nu, U = np.linalg.eigh(D[:n, :n])
beta = np.linalg.eigvalsh(D[n:, n:])[-1]
assert abs(lam[0]) < TOL and nu[0] > 0.1

# Cauchy interlacing at the true masses
assert np.all(lam[:n] <= nu + TOL) and np.all(nu <= lam[f:] + TOL)

# Two-sided mass bound on the chain, and monotonic fall with frozen mass
mu_list = [1.0, 10.0, 100.0, 1e4]
spectra, ratios = [], []
for mu in mu_list:
    w, X = eigh(H, np.diag(heavy_masses(masses, n, mu)))
    assert np.all(nu <= w[f:] + TOL)
    assert np.all(w[f:] <= nu + beta / mu + TOL)
    assert np.all(w[:f] <= beta / mu + TOL) and abs(w[0]) < TOL
    if spectra:
        assert np.all(w <= spectra[-1] + TOL)
    spectra.append(w)
    ratios.append(X[2, f] / X[1, f])   # contact atom / inner adsorbate atom

# Leading approach to the limit, tested at the largest frozen mass
coupling2 = np.sum((D[n:, :n] @ U) ** 2, axis=0)
slope = coupling2 / nu
assert np.allclose((spectra[-1][f:] - nu) * mu_list[-1], slope, rtol=2e-3)
predicted_ratio = -k_contact / (mu_list[-1] * m_chain * spectra[-1][f])
assert np.isclose(ratios[-1], predicted_ratio, rtol=2e-3)

# Soft modes: Schur complement equals the bare chain for a dangling adsorbate
S = H[n:, n:] - H[n:, :n] @ np.linalg.solve(H[:n, :n], H[:n, n:])
assert np.allclose(S @ np.ones(f), 0, atol=1e-8)
bare = 4 * k_chain / m_chain * np.sin(pi * np.arange(f) / (2 * f)) ** 2
assert np.allclose(np.linalg.eigvalsh(S / m_chain), bare, atol=1e-8)
assert np.allclose(spectra[-1][:f] * mu_list[-1], bare, rtol=2e-3, atol=1e-6)

# Freezing only the contact atom decouples the chain and shifts by one
rest = list(range(3, N))
pinned = block_spectrum(H, masses, [0, 1] + rest)
rest_spectrum = block_spectrum(H, masses, rest)
assert np.allclose(pinned, np.sort(np.concatenate([nu, rest_spectrum])))
assert np.all(lam[:-1] <= pinned + TOL) and np.all(pinned <= lam[1:] + TOL)
assert rest_spectrum[-1] < nu[0]
assert lam[N - 3] <= nu[0] <= lam[N - 2] <= nu[1] <= lam[N - 1]

# Growing active region: eigenvalues counted from the top never fall
regions = {size: block_spectrum(H, masses, range(size))
           for size in range(2, N + 1)}
for size in range(2, N):
    assert np.all(regions[size] <= regions[size + 1][1:] + TOL)

# General dense matrices, both semidefinite and indefinite
rng = np.random.default_rng(7)
for trial in range(100):
    size, act = 9, 4
    mass = rng.uniform(1, 20, size)
    R = rng.normal(size=(size, size - 2))
    P = R @ R.T
    DP = weighted(P, mass)
    nuP = np.linalg.eigvalsh(DP[:act, :act])
    betaP = np.linalg.eigvalsh(DP[act:, act:])[-1]
    e, V = np.linalg.eigh(P)
    root = (V * np.sqrt(np.clip(e, 0, None))) @ V.T
    GA = root[:, :act] @ np.diag(1 / mass[:act]) @ root[:act, :]
    # square roots of rounded zeros limit this comparison to about 1e-7
    assert np.allclose(np.linalg.eigvalsh(GA),
                       np.concatenate([np.zeros(size - act), nuP]), atol=1e-6)
    for mu in (0.5, 1.0, 30.0):
        w = block_spectrum(P, heavy_masses(mass, act, mu), range(size))
        assert np.all(nuP <= w[size - act:] + TOL)
        assert np.all(w[size - act:] <= nuP + betaP / mu + TOL)
        assert np.all(w[:size - act] <= betaP / mu + TOL)
    Q = rng.normal(size=(size, size))
    Q = Q + Q.T
    DQ = weighted(Q, mass)
    nuQ = np.linalg.eigvalsh(DQ[:act, :act])
    wQ = np.linalg.eigvalsh(DQ)
    assert np.all(wQ[:act] <= nuQ + TOL)
    assert np.all(nuQ <= wQ[size - act:] + TOL)
    limit = np.sort(np.concatenate([nuQ, np.zeros(size - act)]))
    for mu in (1e2, 1e6):
        w = block_spectrum(Q, heavy_masses(mass, act, mu), range(size))
        bound = (np.linalg.norm(DQ[:act, act:], 2) / np.sqrt(mu)
                 + np.linalg.norm(DQ[act:, act:], 2) / mu)
        assert np.max(np.abs(w - limit)) <= bound + TOL

# An indefinite Hessian can violate the beta bound
saddle = np.array([[0.0, 1.0], [1.0, 0.0]])
assert np.linalg.eigvalsh(saddle)[-1] > saddle[0, 0] + saddle[1, 1] + 0.5

# Worked example
upper = nu + beta
full_wn, part_wn = wavenumber(lam), wavenumber(nu)
vectors = np.linalg.eigh(D)[1]
weight = np.sum(vectors[:n, f:] ** 2, axis=0)
print(f"Masses outer, inner, chain: {m_outer:.0f} {m_inner:.0f} {m_chain:.0f} u")
print(f"Springs internal, contact, chain: {k_internal:.0f} {k_contact:.0f} "
      f"{k_chain:.0f} N/m")
print(f"Coordinates: total {N}, active {n}, frozen {f}")
print("Active Hessian row sums outer, inner:", text(active_row_sums), "N/m")
print("Active block D_AA, (N/m)/u:", text(D[:n, :n].ravel()))
print(f"Coupling element D_AF inner-contact: {D[1, 2]:.4f} (N/m)/u")
print(f"Partial eigenvalues nu: {nu[0]:.4f} {nu[1]:.4f} (N/m)/u")
print(f"Full top eigenvalues: {lam[f]:.4f} {lam[f+1]:.4f} (N/m)/u")
print(f"Frozen-block maximum beta: {beta:.4f} (N/m)/u")
print(f"Upper bounds nu+beta: {upper[0]:.4f} {upper[1]:.4f} (N/m)/u")
print("Full wavenumbers 1-5:", text(full_wn[:5]), "cm^-1")
print("Full wavenumbers 6-10:", text(full_wn[5:]), "cm^-1")
print("Partial wavenumbers:", text(part_wn), "cm^-1")
print("Upper-bound wavenumbers:", text(wavenumber(upper)), "cm^-1")
print("Partial minus full, top two:", text(part_wn - full_wn[f:]), "cm^-1")
print("Relative error, top two:",
      text(100 * (part_wn / full_wn[f:] - 1)), "percent")
print(f"Adsorbate weight in full top two: {weight[0]:.4f} {weight[1]:.4f}")
print("Contact atom frozen, 1-5:", text(wavenumber(pinned[:5])), "cm^-1")
print("Contact atom frozen, 6-9:", text(wavenumber(pinned[5:])), "cm^-1")
print(f"Leading slopes in 1/mu: {slope[0]:.4f} {slope[1]:.4f} (N/m)/u")
for mu, w, ratio in zip(mu_list, spectra, ratios):
    print(f"mu={mu:.0f}: highest soft, two adsorbate modes:",
          text(wavenumber(w[f - 1:])), "cm^-1")
    print(f"  contact/inner displacement, lower mode: {ratio:.3e}")
    if mu > 1:
        print("  leading-order adsorbate modes:",
              text(wavenumber(nu + slope / mu)), "cm^-1")
for size in (2, 3, 4, 5, 6, 10):
    print(f"Active atoms {size}: top two modes:",
          text(wavenumber(regions[size][-2:])), "cm^-1")
print("OK")
```

Output:

```
Masses outer, inner, chain: 16 12 60 u
Springs internal, contact, chain: 1500 200 50 N/m
Coordinates: total 10, active 2, frozen 8
Active Hessian row sums outer, inner: 0.00 200.00 N/m
Active block D_AA, (N/m)/u: 93.75 -108.25 -108.25 141.67
Coupling element D_AF inner-contact: -7.4536 (N/m)/u
Partial eigenvalues nu: 6.8357 228.5810 (N/m)/u
Full top eigenvalues: 10.3280 228.7315 (N/m)/u
Frozen-block maximum beta: 4.4444 (N/m)/u
Upper bounds nu+beta: 11.2801 233.0255 (N/m)/u
Full wavenumbers 1-5: 0.00 43.99 87.01 127.68 164.29 cm^-1
Full wavenumbers 6-10: 195.05 218.35 232.90 418.68 1970.33 cm^-1
Partial wavenumbers: 340.62 1969.68 cm^-1
Upper-bound wavenumbers: 437.55 1988.73 cm^-1
Partial minus full, top two: -78.06 -0.65 cm^-1
Relative error, top two: -18.65 -0.03 percent
Adsorbate weight in full top two: 0.6389 0.9993
Contact atom frozen, 1-5: 24.86 73.50 118.93 159.16 192.43 cm^-1
Contact atom frozen, 6-9: 217.29 232.66 340.62 1969.68 cm^-1
Leading slopes in 1/mu: 3.1856 0.1478 (N/m)/u
mu=1: highest soft, two adsorbate modes: 232.90 418.68 1970.33 cm^-1
  contact/inner displacement, lower mode: -5.482e-01
mu=10: highest soft, two adsorbate modes: 73.76 348.55 1969.74 cm^-1
  contact/inner displacement, lower mode: -4.945e-02
  leading-order adsorbate modes: 348.46 1969.74 cm^-1
mu=100: highest soft, two adsorbate modes: 23.33 341.41 1969.68 cm^-1
  contact/inner displacement, lower mode: -4.883e-03
  leading-order adsorbate modes: 341.41 1969.68 cm^-1
mu=10000: highest soft, two adsorbate modes: 2.33 340.62 1969.68 cm^-1
  contact/inner displacement, lower mode: -4.876e-05
  leading-order adsorbate modes: 340.62 1969.68 cm^-1
Active atoms 2: top two modes: 340.62 1969.68 cm^-1
Active atoms 3: top two modes: 418.09 1970.33 cm^-1
Active atoms 4: top two modes: 418.68 1970.33 cm^-1
Active atoms 5: top two modes: 418.68 1970.33 cm^-1
Active atoms 6: top two modes: 418.68 1970.33 cm^-1
Active atoms 10: top two modes: 418.68 1970.33 cm^-1
OK
```
